# Two-photon annihilation of massless fermions by spinor-helicity methods: a program that tests the result

```python
# Result under test: for massless e-(p1) e+(p2) -> photon(k3) photon(k4) at tree level,
#   sum over helicities of |M|^2 = 8 e^4 (u/t + t/u),
# with s=(p1+p2)^2, t=(p1-k3)^2, u=(p1-k4)^2, and each helicity amplitude given by
# a ratio of spinor brackets, e.g. M(3+,4-) = 2 e^2 <24>^2 / (<13><23>) for the
# fermion line <2|...|1].  Units: hbar = c = 1, energies in GeV, e^2 = 4 pi alpha.
# |i> and |i] are massless spinors of chirality +1 and -1; q3, q4 are the reference
# momenta of the photon polarization vectors.  Amplitudes are in units of e^2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

metric = np.array([1.0, -1.0, -1.0, -1.0])
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
zero2, one2 = np.zeros((2, 2)), np.eye(2)
gamma = [np.block([[zero2, one2], [one2, zero2]]).astype(complex)]
gamma += [np.block([[zero2, sig], [-sig, zero2]]) for sig in pauli]
identity4 = np.eye(4)


def dot(a, b):
    return np.sum(metric * a * b)


def slash(a):
    return sum(metric[m] * a[m] * gamma[m] for m in range(4))


def ket_angle(p):
    root = np.sqrt(p[0] + p[3])
    return np.array([0, 0, root, (p[1] + 1j * p[2]) / root], complex)


def ket_square(p):
    root = np.sqrt(p[0] + p[3])
    return np.array([-(p[1] - 1j * p[2]) / root, root, 0, 0], complex)


def bra_angle(p):
    return ket_square(p).conj() @ gamma[0]


def bra_square(p):
    return ket_angle(p).conj() @ gamma[0]


def angle(a, b):
    return bra_angle(a) @ ket_angle(b)


def square(a, b):
    return bra_square(a) @ ket_square(b)


def polarization(k, q, helicity):
    """Wave function of an outgoing photon with the given helicity."""
    if helicity > 0:
        vec = np.array([bra_angle(q) @ g @ ket_square(k) for g in gamma])
        return vec / (np.sqrt(2) * angle(q, k))
    vec = np.array([bra_square(q) @ g @ ket_angle(k) for g in gamma])
    return vec / (np.sqrt(2) * square(k, q))


# Centre-of-mass kinematics; axes tilted so that no momentum lies along -z
beam_axis = np.array([1.0, 2.0, 2.0]) / 3
side_axis = np.array([2.0, 1.0, -2.0]) / 3
normal_axis = np.cross(beam_axis, side_axis)


def kinematics(root_s, cos_theta, mass=0.0):
    energy = root_s / 2
    momentum = np.sqrt(energy**2 - mass**2)
    out = cos_theta * beam_axis + np.sqrt(1 - cos_theta**2) * side_axis
    return (np.r_[energy, momentum * beam_axis],
            np.r_[energy, -momentum * beam_axis],
            np.r_[energy, energy * out], np.r_[energy, -energy * out])


def diagrams(mom, line, h3, h4, q3, q4):
    """The t and u diagrams from explicit Dirac matrices, in units of e^2."""
    p1, p2, k3, k4 = mom
    bra, ket = ((bra_angle(p2), ket_square(p1)) if line == "L"
                else (bra_square(p2), ket_angle(p1)))
    e3 = slash(polarization(k3, q3, h3))
    e4 = slash(polarization(k4, q4, h4))
    d3, d4 = p1 - k3, p1 - k4
    return (-(bra @ e4 @ slash(d3) @ e3 @ ket) / dot(d3, d3),
            -(bra @ e3 @ slash(d4) @ e4 @ ket) / dot(d4, d4))


def bracket_formula(mom, line, h3, h4):
    p1, p2, k3, k4 = mom
    if h3 == h4:
        return 0.0
    br = angle if line == "L" else square
    first_type = (h3 > 0) == (line == "L")
    a, b = (k3, k4) if first_type else (k4, k3)
    return 2 * br(p2, b)**2 / (br(p1, a) * br(p2, a))


def trace_sum(mom, mass=0.0):
    """Spin sum by Dirac trace and covariant photon sums, in units of e^4."""
    p1, p2, k3, k4 = mom
    d3, d4 = p1 - k3, p1 - k4
    prop3 = (slash(d3) + mass * identity4) / (dot(d3, d3) - mass**2)
    prop4 = (slash(d4) + mass * identity4) / (dot(d4, d4) - mass**2)
    total = 0.0
    for a in range(4):
        for b in range(4):
            vertex = gamma[b] @ prop3 @ gamma[a] + gamma[a] @ prop4 @ gamma[b]
            barred = gamma[0] @ vertex.conj().T @ gamma[0]
            total += metric[a] * metric[b] * np.trace(
                (slash(p2) - mass * identity4) @ vertex
                @ (slash(p1) + mass * identity4) @ barred)
    return total.real


rng = np.random.default_rng(7)


def random_null():
    v = rng.normal(size=3)
    return np.r_[np.linalg.norm(v), v]


# Spinor identities on random momenta
for _ in range(5):
    a, b = random_null(), random_null()
    outer = (np.outer(ket_angle(a), bra_square(a))
             + np.outer(ket_square(a), bra_angle(a)))
    assert np.allclose(outer, slash(a), atol=1e-10)
    assert np.isclose(angle(a, b) * square(b, a), 2 * dot(a, b))
    assert np.isclose(angle(a, b), -angle(b, a))
    assert np.isclose(square(a, b), -square(b, a))
    assert np.isclose(angle(a, b).conjugate(), square(b, a))

# Polarization vectors: transversality, norm, helicity, slashed form, reference shift
for _ in range(5):
    k, q, q_new = random_null(), random_null(), random_null()
    k_hat = k[1:] / k[0]
    for h in (1, -1):
        e = polarization(k, q, h)
        assert abs(dot(e, k)) < 1e-9 and abs(dot(e, q)) < 1e-9
        assert np.isclose(dot(e, e.conj()), -1) and abs(dot(e, e)) < 1e-9
        incoming = e.conj()[1:]
        transverse = incoming - k_hat * (k_hat @ incoming)
        assert np.allclose(1j * np.cross(k_hat, transverse), h * transverse,
                           atol=1e-9)
        shift = polarization(k, q_new, h) - e
        assert np.allclose(shift, shift[0] / k[0] * k, atol=1e-9)
    plus = np.sqrt(2) / angle(q, k) * (np.outer(ket_square(k), bra_angle(q))
                                      + np.outer(ket_angle(q), bra_square(k)))
    minus = np.sqrt(2) / square(k, q) * (np.outer(ket_angle(k), bra_square(q))
                                        + np.outer(ket_square(q), bra_angle(k)))
    assert np.allclose(plus, slash(polarization(k, q, 1)), atol=1e-9)
    assert np.allclose(minus, slash(polarization(k, q, -1)), atol=1e-9)

# Every helicity amplitude with random references, and the squared sum, at several angles
for cos_theta in (-0.7, 0.1, 0.5, 0.85):
    mom = kinematics(10.0, cos_theta)
    p1, p2, k3, k4 = mom
    t, u = dot(p1 - k3, p1 - k3), dot(p1 - k4, p1 - k4)
    helicity_sum = 0.0
    for line in "LR":
        for h3 in (1, -1):
            for h4 in (1, -1):
                amp = sum(diagrams(mom, line, h3, h4, random_null(), random_null()))
                assert np.isclose(amp, bracket_formula(mom, line, h3, h4),
                                  rtol=1e-8, atol=1e-8)
                helicity_sum += abs(amp)**2
    assert np.isclose(helicity_sum, 8 * (u / t + t / u), rtol=1e-7)
    assert np.isclose(trace_sum(mom), 8 * (u / t + t / u), rtol=1e-9)
    # lines with equal bra and ket chirality labels vanish for three gamma matrices
    three = slash(random_null()) @ slash(p1 - k3) @ slash(random_null())
    assert abs(bra_square(p2) @ three @ ket_square(p1)) < 1e-9
    assert abs(bra_angle(p2) @ three @ ket_angle(p1)) < 1e-9

# Worked example
root_s, theta_deg = 10.0, 60.0
cos_theta = np.cos(np.radians(theta_deg))
mom = kinematics(root_s, cos_theta)
p1, p2, k3, k4 = mom
s = dot(p1 + p2, p1 + p2)
t, u = dot(p1 - k3, p1 - k3), dot(p1 - k4, p1 - k4)
assert np.isclose(s + t + u, 0, atol=1e-10)
assert np.isclose(angle(p2, k4) * square(k4, p1), -angle(p2, k3) * square(k3, p1))

# Equal photon helicities: each diagram vanishes separately for the right references
assert max(map(abs, diagrams(mom, "L", 1, 1, p2, p2))) < 1e-10
assert max(map(abs, diagrams(mom, "L", -1, -1, p1, p1))) < 1e-10

# Opposite helicities 3+,4-: remove either diagram, or neither
q_generic = np.r_[1.0, (beam_axis + normal_axis) / np.sqrt(2)]
kill_u = diagrams(mom, "L", 1, -1, p2, p1)
kill_t = diagrams(mom, "L", 1, -1, k4, p2)
neither = diagrams(mom, "L", 1, -1, q_generic, q_generic)
only_q3 = diagrams(mom, "L", 1, -1, p2, q_generic)
assert abs(kill_u[1]) < 1e-10 and abs(only_q3[1]) < 1e-10
assert abs(kill_t[0]) < 1e-10
assert min(map(abs, neither)) > 1e-2
amp_pm = sum(neither)
one_diagram = (2 * angle(p2, k4) * square(p1, k3)
               / (angle(p1, k3) * square(k4, p1)))
assert np.isclose(kill_u[0], one_diagram)
assert np.isclose(kill_u[0], amp_pm) and np.isclose(kill_t[1], amp_pm)
amp_mp = sum(diagrams(mom, "L", -1, 1, q_generic, q_generic))
assert np.isclose(abs(amp_pm)**2, 4 * t / u)
assert np.isclose(abs(amp_mp)**2, 4 * u / t)

# Two-body phase space per solid angle, energy delta function as a narrow Gaussian
width = 0.01


def radial(k):
    delta = np.exp(-0.5 * ((root_s - 2 * k) / width)**2) / (width * np.sqrt(2 * np.pi))
    return k**2 / ((2 * np.pi)**3 * (2 * k)**2) * 2 * np.pi * delta


phase_space = quad(radial, root_s / 2 - 0.05, root_s / 2 + 0.05, epsabs=1e-13)[0]
assert np.isclose(phase_space, 1 / (32 * np.pi**2), rtol=1e-7)

alpha = const.fine_structure
e_squared = 4 * np.pi * alpha
spin_sum = 2 * (abs(amp_pm)**2 + abs(amp_mp)**2)
cross_section = e_squared**2 * spin_sum / 4 * phase_space / (2 * s)
formula = alpha**2 / s * (1 + cos_theta**2) / (1 - cos_theta**2)
assert np.isclose(cross_section, formula, rtol=1e-7)
hbar_c = const.hbar * const.c / (const.e * 1e9)      # GeV m
nanobarn = 1e-37                                    # m^2

# Effect of the neglected mass on the spin sum at the same s and angle
masses = {name: const.value(name + " mass energy equivalent in MeV") / 1000
          for name in ("electron", "muon")}
change = {name: trace_sum(kinematics(root_s, cos_theta, m), m) / spin_sum - 1
          for name, m in masses.items()}
mass_ratio_squared = (masses["muon"] / masses["electron"])**2
# two per cent allows for the next power of m^2/s in the muon case
assert np.isclose(change["muon"] / change["electron"], mass_ratio_squared, rtol=0.02)


def show(z):
    return f"{round(z.real, 4) + 0.0:+.4f} {round(z.imag, 4) + 0.0:+.4f} i"


print(f"centre-of-mass energy sqrt(s) = {root_s:.1f} GeV")
print(f"scattering angle theta = {theta_deg:.1f} degrees")
print(f"s = {s:.4f} GeV^2")
print(f"t = {t:.4f} GeV^2")
print(f"u = {u:.4f} GeV^2")
for label, a, b in (("12", p1, p2), ("13", p1, k3), ("24", p2, k4),
                    ("14", p1, k4), ("23", p2, k3)):
    print(f"modulus of <{label}> = {abs(angle(a, b)):.4f} GeV")
print("share of each diagram in M(3+,4-), line <2|...|1] (dimensionless):")
for label, pair in (("q3=p2, q4=p1", kill_u), ("q3=k4, q4=p2", kill_t),
                    ("q3=q4=generic", neither)):
    print(f"  {label}: t diagram {show(pair[0] / amp_pm)}")
    print(f"  {label}: u diagram {show(pair[1] / amp_pm)}")
print("generic q: direction halfway between p1 and the normal p1 x k3")
print(f"|M(3+,4-)|/e^2 = {abs(amp_pm):.4f} (dimensionless)")
print(f"|M(3-,4+)|/e^2 = {abs(amp_mp):.4f} (dimensionless)")
print(f"|M(3+,4-)|^2/e^4 = {abs(amp_pm)**2:.4f} (dimensionless)")
print(f"|M(3-,4+)|^2/e^4 = {abs(amp_mp)**2:.4f} (dimensionless)")
print(f"u/t + t/u = {u / t + t / u:.4f} (dimensionless)")
print(f"helicity sum of |M|^2/e^4 = {spin_sum:.4f} (dimensionless)")
print(f"same sum from the Dirac trace = {trace_sum(mom):.4f} (dimensionless)")
print(f"fine-structure constant alpha = {alpha:.8f} (dimensionless)")
print(f"e^2 = 4 pi alpha = {e_squared:.6f} (dimensionless)")
print(f"spin-averaged |M|^2 = {e_squared**2 * spin_sum / 4:.6f} (dimensionless)")
print(f"d(sigma)/d(Omega) = {cross_section:.4e} GeV^-2 per sr")
print(f"d(sigma)/d(Omega) = {cross_section * hbar_c**2 / nanobarn:.4f} nb per sr")
for name in masses:
    print(f"{name} mass = {masses[name]:.6e} GeV")
    print(f"relative change of spin sum, {name} mass = {change[name]:.3e}")
print(f"ratio of the two changes = {change['muon'] / change['electron']:.1f}")
print(f"squared mass ratio = {mass_ratio_squared:.1f}")
print("finished without a failed check")
```

Output:

```
centre-of-mass energy sqrt(s) = 10.0 GeV
scattering angle theta = 60.0 degrees
s = 100.0000 GeV^2
t = -25.0000 GeV^2
u = -75.0000 GeV^2
modulus of <12> = 10.0000 GeV
modulus of <13> = 5.0000 GeV
modulus of <24> = 5.0000 GeV
modulus of <14> = 8.6603 GeV
modulus of <23> = 8.6603 GeV
share of each diagram in M(3+,4-), line <2|...|1] (dimensionless):
  q3=p2, q4=p1: t diagram +1.0000 +0.0000 i
  q3=p2, q4=p1: u diagram +0.0000 +0.0000 i
  q3=k4, q4=p2: t diagram +0.0000 +0.0000 i
  q3=k4, q4=p2: u diagram +1.0000 +0.0000 i
  q3=q4=generic: t diagram +0.4286 +0.4949 i
  q3=q4=generic: u diagram +0.5714 -0.4949 i
generic q: direction halfway between p1 and the normal p1 x k3
|M(3+,4-)|/e^2 = 1.1547 (dimensionless)
|M(3-,4+)|/e^2 = 3.4641 (dimensionless)
|M(3+,4-)|^2/e^4 = 1.3333 (dimensionless)
|M(3-,4+)|^2/e^4 = 12.0000 (dimensionless)
u/t + t/u = 3.3333 (dimensionless)
helicity sum of |M|^2/e^4 = 26.6667 (dimensionless)
same sum from the Dirac trace = 26.6667 (dimensionless)
fine-structure constant alpha = 0.00729735 (dimensionless)
e^2 = 4 pi alpha = 0.091701 (dimensionless)
spin-averaged |M|^2 = 0.056061 (dimensionless)
d(sigma)/d(Omega) = 8.8752e-07 GeV^-2 per sr
d(sigma)/d(Omega) = 0.3456 nb per sr
electron mass = 5.109990e-04 GeV
relative change of spin sum, electron mass = 1.114e-08
muon mass = 1.056584e-01 GeV
relative change of spin sum, muon mass = 4.758e-04
ratio of the two changes = 42708.6
squared mass ratio = 42753.1
finished without a failed check
```
